# Second-Variation Spin-Orbit Coupling: Cost and Convergence with Empty States: a numerical check

```python
"""Second-variation spin-orbit coupling on a tight-binding crystal.

Result under test: diagonalising H = H0 x 1 + V in the M lowest eigenstates of
the scalar Hamiltonian H0 (both spins) gives upper bounds to the full levels.
The error obeys 0 <= mu_i - lambda_i <= |B|^2/(c - lambda_i), and for weak
coupling equals sum_q |<q|V|psi_i>|^2/(e_q - mu_i) over omitted states q.
Symbols: n = spatial orbitals, M = kept scalar states, xi = spin-orbit strength,
lambda = full levels, mu = truncated levels, B = coupling of kept and omitted
spaces, c = lowest eigenvalue of H in the omitted space.
The crystal is simple cubic, with SHELLS sets of (s, px, py, pz) on each atom.
Energies are in eV; k is in inverse lattice constants.
"""
import itertools
import time
import numpy as np

SHELLS = 4
NORB = 4 * SHELLS
E_S = np.array([-8.0, 14.0, 34.0, 60.0])
E_P = np.array([0.0, 20.0, 42.0, 70.0])
V_SS, V_SP, V_SIGMA, V_PI = -0.4, 0.6, 1.0, -0.2
DECAY = 0.3
XI = 1.0
shell_index = np.arange(SHELLS)
shell_factor = DECAY ** np.abs(shell_index[:, None] - shell_index[None, :])

onsite = np.diag(np.column_stack([E_S, E_P, E_P, E_P]).ravel()).astype(complex)
hops = []
for axis in range(3):
    block = np.diag([V_SS, V_PI, V_PI, V_PI])
    block[1 + axis, 1 + axis] = V_SIGMA
    block[0, 1 + axis] = V_SP
    block[1 + axis, 0] = -V_SP
    hops.append(np.kron(shell_factor, block))

pauli = [np.array([[0, 1], [1, 0]], complex),
         np.array([[0, -1j], [1j, 0]], complex),
         np.array([[1, 0], [0, -1]], complex)]
L_p = np.zeros((3, 3, 3), complex)
for a, b, c in itertools.permutations(range(3)):
    L_p[a, b, c] = -1j * np.linalg.det(np.eye(3)[[a, b, c]])
L_atom = []
for a in range(3):
    L_sp = np.zeros((4, 4), complex)
    L_sp[1:, 1:] = L_p[a]
    L_atom.append(np.kron(np.ones((SHELLS, SHELLS)), L_sp))


def scalar_hamiltonian(k):
    h = onsite.copy()
    for axis in range(3):
        term = np.exp(1j * k[axis]) * hops[axis]
        h += term + term.conj().T
    return h


def spin_orbit(xi, atoms=1):
    return sum(0.5 * xi * np.kron(pauli[a], np.kron(np.eye(atoms), L_atom[a]))
               for a in range(3))


def second_variation(h0, M, xi):
    """Levels and full-length spinors from the M lowest scalar states."""
    n = len(h0)
    e, C = np.linalg.eigh(h0)
    C = np.ascontiguousarray(C[:, :M])
    C_by_atom = C.reshape(n // NORB, NORB, M)
    C_dagger = C.conj().T
    h = np.diag(np.tile(e[:M], 2)).astype(complex)
    for a in range(3):
        G = C_dagger @ (L_atom[a] @ C_by_atom).reshape(n, M)
        h += 0.5 * xi * np.kron(pauli[a], G)
    mu, U = np.linalg.eigh(h)
    return mu, np.vstack([C @ U[:M], C @ U[M:]])


def full_levels(h0, xi):
    return np.linalg.eigvalsh(np.kron(np.eye(2), h0) + spin_orbit(xi))


# Angular momentum algebra and the eigenvalues of L.S
assert np.allclose(L_p[0] @ L_p[1] - L_p[1] @ L_p[0], 1j * L_p[2])
LS = sum(0.5 * np.kron(pauli[a], L_p[a]) for a in range(3))
ls_values = np.linalg.eigvalsh(LS)
assert np.allclose(ls_values, [-1, -1, 0.5, 0.5, 0.5, 0.5])

print("Scalar orbitals per cell n =", NORB, "; xi =", XI, "eV")
print("s shell energies (eV):", E_S)
print("p shell energies (eV):", E_P)
print("Hoppings ss, sp, pp-sigma, pp-pi (eV):", V_SS, V_SP, V_SIGMA, V_PI)
print("Hopping factor per shell difference:", DECAY)
print("L.S eigenvalues for p:", np.round(ls_values, 6))

# Zone centre: compare the complete matrix with its separation by j
h_gamma = scalar_hamiltonian(np.zeros(3))
exact_gamma = full_levels(h_gamma, XI)
h_s = np.diag(E_S) + 6 * V_SS * shell_factor
h_p = np.diag(E_P) + (2 * V_SIGMA + 4 * V_PI) * shell_factor
ones = np.ones((SHELLS, SHELLS))
separated = np.concatenate([
    np.repeat(np.linalg.eigvalsh(h_s), 2),
    np.repeat(np.linalg.eigvalsh(h_p - XI * ones), 2),
    np.repeat(np.linalg.eigvalsh(h_p + 0.5 * XI * ones), 4)])
assert np.allclose(exact_gamma, np.sort(separated), atol=1e-9)

print("Gamma: M, p1/2 level, p3/2 level, splitting (eV)")
gamma_levels = {}
for M in (4, 5, 8, 12, 16):
    mu = second_variation(h_gamma, M, XI)[0]
    gamma_levels[M] = mu
    print(f"  {M:2d} {mu[2]:10.5f} {mu[4]:10.5f} {mu[4] - mu[2]:10.5f}")
assert np.allclose(gamma_levels[16], exact_gamma, atol=1e-9)
assert np.allclose(gamma_levels[4], gamma_levels[5][:8], atol=1e-9)
gamma_error = gamma_levels[4][:8] - exact_gamma[:8]
print(f"Gamma error at M=4, p1/2 and p3/2: {gamma_error[2]:.5f}, "
      f"{gamma_error[4]:.5f} eV; ratio {gamma_error[2] / gamma_error[4]:.3f}")
weak_xi = 0.01
weak_error = (second_variation(h_gamma, 4, weak_xi)[0][:8]
              - full_levels(h_gamma, weak_xi)[:8])
weak_ratio = weak_error[2] / weak_error[4]
assert abs(weak_ratio - 4) < 0.04
print(f"Same ratio at xi = {weak_xi} eV: {weak_ratio:.4f}")

# A cut through the second p triplet breaks the j = 3/2 quartet
bad_cut = second_variation(h_gamma, 6, XI)[0]
bad_splitting = bad_cut[7] - bad_cut[4]
good_splitting = gamma_levels[8][7] - gamma_levels[8][4]
assert bad_splitting > 1e-3 and abs(good_splitting) < 1e-9
print(f"Artificial p3/2 splitting at M=6: {1000 * bad_splitting:.3f} meV")

# Upper bounds, monotone convergence and the rigorous error bound on a mesh
cuts = (4, 5, 8, 9, 12, 16)
max_error = dict.fromkeys(cuts, 0.0)
max_bound = dict.fromkeys(cuts, 0.0)
for point in itertools.product(range(4), repeat=3):
    h0 = scalar_hamiltonian(2 * np.pi * np.array(point) / 4)
    exact = full_levels(h0, XI)[:8]
    e, C = np.linalg.eigh(h0)
    C2 = np.kron(np.eye(2), C)
    rotated = np.diag(np.tile(e, 2)) + C2.conj().T @ spin_orbit(XI) @ C2
    previous = np.full(8, np.inf)
    for M in cuts:
        mu = second_variation(h0, M, XI)[0][:8]
        error = mu - exact
        assert np.all(error > -1e-9) and np.all(mu <= previous + 1e-9)
        previous = mu
        max_error[M] = max(max_error[M], error.max())
        if M < NORB:
            assert e[M] - e[M - 1] > 0.1
            kept = np.tile(np.arange(NORB) < M, 2)
            B = rotated[np.ix_(~kept, kept)]
            c_low = np.linalg.eigvalsh(rotated[np.ix_(~kept, ~kept)])[0]
            assert c_low > exact.max()
            bound = np.linalg.norm(B, 2) ** 2 / (c_low - exact)
            assert np.all(error <= bound + 1e-9)
            max_bound[M] = max(max_bound[M], bound.max())
assert max_error[16] < 1e-9
print("4x4x4 mesh, lowest 8 spin bands: M, max error, max bound (meV)")
for M in cuts[:-1]:
    print(f"  {M:2d} {1000 * max_error[M]:10.3f} {1000 * max_bound[M]:10.3f}")
print("Mesh error at M=16 is below 1e-9 eV:", max_error[16] < 1e-9)

# Second-order estimate at a general k, for strong and weak coupling
k_general = np.array([0.7, 1.1, 1.9])
h0 = scalar_hamiltonian(k_general)
e, C = np.linalg.eigh(h0)
omitted = np.kron(np.eye(2), C[:, 4:])
omitted_energy = np.tile(e[4:], 2)
print("General k:", k_general, "; M=4; Kramers pairs 1 to 4")
for xi, tolerance in ((XI, 0.20), (0.1 * XI, 0.03)):
    exact = full_levels(h0, xi)[:8]
    mu, psi = second_variation(h0, 4, xi)
    assert np.allclose(exact[::2], exact[1::2], atol=1e-9)
    assert np.allclose(mu[::2], mu[1::2], atol=1e-9)
    coupling = omitted.conj().T @ spin_orbit(xi) @ psi
    estimate = np.sum(np.abs(coupling) ** 2
                      / (omitted_energy[:, None] - mu[None, :]), axis=0)
    actual = mu - exact
    deviation = np.max(np.abs(estimate / actual - 1))
    assert deviation < tolerance
    print(f"  xi={xi:.1f} eV, actual error (meV):", np.round(1000 * actual[::2], 4))
    print("    second-order estimate (meV):", np.round(1000 * estimate[::2], 4))
    print(f"    largest relative deviation: {100 * deviation:.2f} %")

# Algebraic convergence for a quadratic ladder of p levels, j = 1/2
N_ladder, E0 = 1000, 5.0
ladder = np.diag(E0 * np.arange(1, N_ladder + 1) ** 2.0) - XI
ladder_exact = np.linalg.eigvalsh(ladder)[0]
print(f"Ladder E0={E0} eV, N={N_ladder}: R, error, tail law (meV)")
for R in (10, 20, 40, 80):
    values, vectors = np.linalg.eigh(ladder[:R, :R])
    error = values[0] - ladder_exact
    A = XI * vectors[:, 0].sum()
    law = A ** 2 / E0 * (1 / (R + 0.5) - 1 / (N_ladder + 0.5))
    assert abs(error / law - 1) < 0.05
    print(f"  {R:2d} {1000 * error:9.4f} {1000 * law:9.4f}")

# Supercell for cost measurements, checked against folded primitive spectra
side = 3
atoms = side ** 3
n_super = atoms * NORB
shift = np.roll(np.eye(side), 1, axis=1)
h_super = np.kron(np.eye(atoms), onsite)
for axis in range(3):
    factors = [np.eye(side)] * 3
    factors[axis] = shift
    translation = np.kron(np.kron(factors[0], factors[1]), factors[2])
    term = np.exp(1j * k_general[axis]) * np.kron(translation, hops[axis])
    h_super += term + term.conj().T
H_super = np.kron(np.eye(2), h_super) + spin_orbit(XI, atoms)


def best_time(task, repeats=2):
    best = np.inf
    for _ in range(repeats):
        start = time.perf_counter()
        result = task()
        best = min(best, time.perf_counter() - start)
    return best, result


t_scalar, _ = best_time(lambda: np.linalg.eigh(h_super))
t_full, full_result = best_time(lambda: np.linalg.eigh(H_super))
folded_full, folded_cut = [], []
for q in itertools.product(range(side), repeat=3):
    h0 = scalar_hamiltonian(k_general + 2 * np.pi * np.array(q) / side)
    folded_full.extend(full_levels(h0, XI))
    folded_cut.extend(second_variation(h0, 4, XI)[0])
assert np.allclose(full_result[0], np.sort(folded_full), atol=1e-8)
assert t_full / t_scalar > 3
print(f"Supercell: {atoms} atoms, n={n_super}, full dimension {2 * n_super}")
print(f"Time scalar, full: {t_scalar:.3f}, {t_full:.3f} s; "
      f"ratio {t_full / t_scalar:.2f}")
print("Cost: M, M/n, time (s), measured speed-up, ideal speed-up")
speedups = []
for M in (n_super // 4, n_super // 2, n_super):
    t_sv, sv_result = best_time(lambda: second_variation(h_super, M, XI))
    if M == n_super // 4:
        assert np.allclose(sv_result[0], np.sort(folded_cut), atol=1e-8)
    if M == n_super:
        assert np.allclose(sv_result[0], full_result[0], atol=1e-8)
    m = M / n_super
    speedups.append(t_full / t_sv)
    print(f"  {M:3d} {m:.2f} {t_sv:.3f} {speedups[-1]:.2f} {8 / (1 + 8 * m**3):.2f}")
assert speedups[0] > 2 and speedups[0] > speedups[-1]
print(f"Ideal break-even M/n: {(7 / 8) ** (1 / 3):.4f}")
print("success")
```

Output:

```
Scalar orbitals per cell n = 16 ; xi = 1.0 eV
s shell energies (eV): [-8. 14. 34. 60.]
p shell energies (eV): [ 0. 20. 42. 70.]
Hoppings ss, sp, pp-sigma, pp-pi (eV): -0.4 0.6 1.0 -0.2
Hopping factor per shell difference: 0.3
L.S eigenvalues for p: [-1.  -1.   0.5  0.5  0.5  0.5]
Gamma: M, p1/2 level, p3/2 level, splitting (eV)
   4    0.23472    1.67254    1.43782
   5    0.23472    1.67254    1.43782
   8    0.18691    1.66060    1.47369
  12    0.16150    1.65512    1.49362
  16    0.14518    1.65185    1.50666
Gamma error at M=4, p1/2 and p3/2: 0.08953, 0.02069 eV; ratio 4.327
Same ratio at xi = 0.01 eV: 4.0032
Artificial p3/2 splitting at M=6: 8.071 meV
4x4x4 mesh, lowest 8 spin bands: M, max error, max bound (meV)
   4     95.395    293.148
   5     95.395    209.501
   8     43.506    133.470
   9     43.506    109.700
  12     16.621     54.704
Mesh error at M=16 is below 1e-9 eV: True
General k: [0.7 1.1 1.9] ; M=4; Kramers pairs 1 to 4
  xi=1.0 eV, actual error (meV): [ 1.8031 66.8966 41.1381 25.0553]
    second-order estimate (meV): [ 1.7169 61.8894 40.0323 25.6239]
    largest relative deviation: 7.48 %
  xi=0.1 eV, actual error (meV): [0.0154 0.4416 0.4549 0.4072]
    second-order estimate (meV): [0.0154 0.4395 0.4526 0.4056]
    largest relative deviation: 0.49 %
Ladder E0=5.0 eV, N=1000: R, error, tail law (meV)
  10   25.0461   24.4735
  20   12.8189   12.6738
  40    6.3893    6.3539
  80    3.0890    3.0808
Supercell: 27 atoms, n=432, full dimension 864
Time scalar, full: 0.362, 3.369 s; ratio 9.30
Cost: M, M/n, time (s), measured speed-up, ideal speed-up
  108 0.25 0.368 9.16 7.11
  216 0.50 0.759 4.44 4.00
  432 1.00 3.978 0.85 0.89
Ideal break-even M/n: 0.9565
success
```
